# Solution key: emitter parameters of a silicon epitaxial diode from its forward voltage

## Problem

A model silicon p⁺–i–n⁺ diode of the 50 V class has a base of width $w$ = 5 µm. The readings below are made for this exercise and rounded as data are.

| Reading | $J$ (A/cm²) | Terminal voltage $V$ (mV) |
|---|---|---|
| 1 | 400 | 892.5 |
| 2 | 1600 | 932.6 |
| 3 | 6400 | 977.1 |

Each voltage has a standard error $s_V$ = 0.1 mV. The common temperature is $T$ = 300 K with standard error $s_T$ = 0.5 K. At $J_2$ the plasma density reads $p$ = 5.8 × 10¹⁷ cm⁻³ at both edges of the base, with a common relative scale error $r_p$ = 3 %. Currents and $w$ are taken as free of error, and all errors as independent. The mobility ratio $b=\mu_n/\mu_p$ = 3 and the base lifetime $\tau$ = 20 µs are assumed.

Find the junction ideality $n$, the emitter coefficients $h_p, h_n$ and the mobilities $\mu_n,\mu_p$, with their errors.

## Part 1. The model

**Premises.** The base is neutral with electron and hole densities both equal to $p$. Carriers are nondegenerate, so $D=\mu V_T$ with $V_T=kT/q$. Mobilities and emitter coefficients are constant, and voltage drops in emitters and contacts are zero. The axis runs from the p⁺ emitter ($x=0$, density $p_L$) to the n⁺ emitter ($x=w$, density $p_R$), and $J>0$ along it.

The charge balance is
$$J=qh_pp_L^2+qh_np_R^2+\frac{qw\bar p}{\tau},$$
where $\bar p$ is the mean density. The last term is dropped. Then $J_n=qh_pp_L^2$ and $J_p=qh_np_R^2$ are constant across the base.

**Profile.** The transport equations are
$$J_n=q\mu_n(pE+V_Tp'),\qquad J_p=q\mu_p(pE-V_Tp').$$
Dividing each by its mobility and subtracting gives
$$2qV_Tp'=\frac{J_n}{\mu_n}-\frac{J_p}{\mu_p}.$$
The slope is constant, so the profile is linear and
$$p_R-p_L=\frac{w}{2V_T}\left(\frac{h_pp_L^2}{\mu_n}-\frac{h_np_R^2}{\mu_p}\right).$$

**High current.** The balance bounds both densities by a constant times $\sqrt J$. After division by $J$ the left side therefore vanishes as $J\to\infty$, which leaves $J_n/J_p\to b$ and
$$p_L\to\sqrt{\frac{J\mu_n}{qh_p(\mu_n+\mu_p)}},\qquad p_R\to\sqrt{\frac{J\mu_p}{qh_n(\mu_n+\mu_p)}}.$$

**Flat case.** Equal edge densities mean $p'=0$, hence $h_p/h_n=b$. Conversely, this ratio turns the edge condition into
$$(p_R-p_L)\left[1+\frac{wh_p}{2V_T\mu_n}(p_L+p_R)\right]=0.$$
The bracket is positive, so the profile is flat at each of the three currents. With $h=h_p+h_n$ and $M=\mu_n+\mu_p$,
$$p=\sqrt{\frac{J}{qh}},\qquad V_M=\int_0^wE\,dx=\frac{wJ}{qMp}=\frac{w}{M}\sqrt{\frac{Jh}{q}}.$$

**Junctions.** With the majority quasi-Fermi level level across each junction and a constant intrinsic density $n_i$,
$$V=V_T\ln\frac{p_Lp_R}{n_i^2}+V_M=V_T\ln\frac{J}{qhn_i^2}+V_M.$$
The junction part rises by $V_T$ per unit of $\ln J$, so the model has $n=1$.

## Part 2. Testing the ideality

Let $n$ be free, and write $L=V_T\ln4$ and $U=V_M(J_1)$. Since $J_2=4J_1$ and $J_3=4J_2$,
$$V_2-V_1=nL+U,\qquad V_3-V_2=nL+2U.$$
Eliminating $U$ gives
$$n=\frac{3V_2-2V_1-V_3}{L},\qquad s_n^2=\frac{(3^2+2^2+1)s_V^2}{L^2}+\left(\frac{ns_T}{T}\right)^2.$$

**Result:** $n$ = 0.996 ± 0.011. This agrees with 1 within one standard error, so $n=1$ is imposed below.

## Part 3. The drift drop

With $n=1$, the outer readings give
$$U=\frac{V_3-V_1-2L}{3},\qquad s_U^2=\frac{2s_V^2+(2Ls_T/T)^2}{9}.$$

**Result:** $U$ = 4.31 ± 0.062 mV, and $V_M(J_2)=2U$ = 8.62 mV.

## Part 4. Emitter coefficients and mobilities

The density reading and the drop give
$$h=\frac{J_2}{qp^2},\qquad M=\frac{wJ_2}{2qpU}.$$
Logarithmic differentiation gives the relative errors
$$r_h=2r_p,\qquad r_M=\sqrt{r_p^2+(s_U/U)^2}.$$
The flat profile splits the sums: $h_p=bh/(1+b)$, $h_n=h/(1+b)$, and likewise for $\mu_n,\mu_p$. With $b$ held fixed, the parts inherit the relative errors of their sums.

| Parameter | Value | Relative error (%) |
|---|---|---|
| $h$ (cm⁴/s) | 2.97 × 10⁻¹⁴ | 6.0 |
| $h_p$ (cm⁴/s) | 2.23 × 10⁻¹⁴ | 6.0 |
| $h_n$ (cm⁴/s) | 7.42 × 10⁻¹⁵ | 6.0 |
| $M$ (cm²/(V s)) | 999 | 3.3 |
| $\mu_n$ (cm²/(V s)) | 749 | 3.3 |
| $\mu_p$ (cm²/(V s)) | 250 | 3.3 |

The errors of $h$ and $M$ are correlated, because a density scale set too high lowers both. The combination
$$\frac{M}{\sqrt h}=\frac{w}{2U}\sqrt{\frac{J_2}{q}}$$
does not contain $p$, and its relative error is $s_U/U$ = 1.4 %.

## Part 5. Checks

**Middle voltage.** Starting from $V_1$, the inferred parameters predict $V_2$ = 932.65 mV. This differs from the reading by less than $s_V$.

**Base recombination.** For the flat profile, the dropped term is the fraction $qwp/(\tau J)$ of the current, which falls as $1/\sqrt J$. It is therefore largest at $J_1$, where it equals 0.29 %, less than the relative error of $h$.